# Einstein-model bond-length variance of copper at 300 K: a program that tests the result

```python
"""Bond-length variance of a copper pair in the Einstein model.

Result under test:
    sigma2 = hbar^2 / (2 mu kB theta) * coth(theta / (2 T))
sigma2 : variance of the relative displacement x along the bond
mu     : reduced mass of the pair (half the atomic mass M)
theta  : Einstein temperature, T : sample temperature
kappa  : effective force constant, mu * (kB theta / hbar)^2
Fine-structure damping at photoelectron wavenumber k: exp(-2 k^2 sigma2).
Working units: eV, angstrom (A), kelvin.
The fcc crystal has central nearest-neighbour springs of constant K.
"""
import itertools
import numpy as np
from scipy import constants as const

kB = const.k / const.e
mass_u = 63.546
theta, T = 232.0, 300.0
k_photo = 10.0
bond_length = 2.55        # A, rough
expansion = 1.7e-5        # 1/K, rough linear expansion coefficient

M = mass_u * const.atomic_mass
mu = M / 2
hbar2_over_mu = const.hbar**2 / mu / const.e * 1e20    # eV A^2
hbar2_over_M = const.hbar**2 / M / const.e * 1e20      # eV A^2


def einstein_variance(theta_E, temp, h2m=hbar2_over_mu):
    factor = 1.0 if temp == 0 else 1 / np.tanh(theta_E / (2 * temp))
    return h2m / (2 * kB * theta_E) * factor


sigma2 = einstein_variance(theta, T)
zero_point = einstein_variance(theta, 0)
kappa = (kB * theta)**2 / hbar2_over_mu
classical = kB * T / kappa

# Thermal averages from a Hamiltonian diagonalized on a sinc grid
dx = 0.01
x = np.arange(-1.0, 2.0 + dx / 2, dx)
index = np.arange(x.size)
separation = index[:, None] - index[None, :]
safe = np.where(separation == 0, 1, separation)
kinetic = np.where(separation == 0, np.pi**2 / 3,
                   2.0 * (-1.0)**np.abs(separation) / safe**2)
kinetic *= hbar2_over_mu / (2 * dx**2)


def solve(potential):
    return np.linalg.eigh(kinetic + np.diag(potential))


def thermal_density(levels, states, temp):
    weights = np.exp(-(levels - levels[0]) / (kB * temp))
    return (states**2) @ (weights / weights.sum())


def mean_and_variance(density):
    mean = density @ x
    return mean, density @ (x - mean)**2


levels, states = solve(0.5 * kappa * x**2)
for temp in (20.0, 100.0, 300.0, 400.0):
    _, numeric = mean_and_variance(thermal_density(levels, states, temp))
    assert abs(numeric / einstein_variance(theta, temp) - 1) < 1e-6
harmonic_density = thermal_density(levels, states, T)
_, sigma2_numeric = mean_and_variance(harmonic_density)

# Virial theorem for individual levels
for n in range(6):
    x2_level = states[:, n]**2 @ x**2
    assert abs(kappa * x2_level / (kB * theta * (n + 0.5)) - 1) < 1e-6

# Damping factor from the direct thermal average
damping = np.exp(-2 * k_photo**2 * sigma2)
damping_numeric = abs(harmonic_density @ np.exp(2j * k_photo * x))
assert abs(damping_numeric / damping - 1) < 1e-5

# Reduced mass: normal modes of two free atoms joined by kappa
pair_hessian = kappa * np.array([[1.0, -1.0], [-1.0, 1.0]])
mode_sq, mode_vec = np.linalg.eigh(hbar2_over_M * pair_hessian)
mode_energy = np.sqrt(mode_sq[1])
stretch = mode_vec[1, 1] - mode_vec[0, 1]
pair_variance = (stretch**2 * hbar2_over_M / (2 * mode_energy)
                 / np.tanh(mode_energy / (2 * kB * T)))
assert abs(mode_energy / (kB * theta) - 1) < 1e-10
assert abs(pair_variance / sigma2 - 1) < 1e-10
wrong_mass = einstein_variance(theta, T, hbar2_over_M)
assert abs(wrong_mass / sigma2 - 0.5) < 1e-10

# High-temperature expansion, next term is about 5e-4 here
series = classical * (1 + (theta / T)**2 / 12)
assert abs(series / sigma2 - 1) < 1e-3

# fcc crystal: spring chosen so that its warm variance matches kappa
K = kappa / 2
neighbours = np.array([v for v in itertools.product((-0.5, 0, 0.5), repeat=3)
                       if np.count_nonzero(v) == 2])
units = neighbours * np.sqrt(2)
assert len(neighbours) == 12
n_mesh = 20
axis = 4 * np.pi * (np.arange(n_mesh) + 0.5) / n_mesh
q = np.array(np.meshgrid(axis, axis, axis)).reshape(3, -1).T
one_minus_cos = 1 - np.cos(q @ neighbours.T)
dynamical = K * np.einsum('qd,di,dj->qij', one_minus_cos, units, units)
eigenvalues, vectors = np.linalg.eigh(hbar2_over_M * dynamical)
energies = np.sqrt(eigenvalues)
bond = np.array([0.5, 0.5, 0.0])
bond_unit = bond * np.sqrt(2)
bond_factor = 1 - np.cos(q @ bond)


def bond_covariance(mode_weight):
    return np.einsum('q,qs,qis,qjs->ij', bond_factor, mode_weight,
                     vectors, vectors) / len(q)


def crystal_covariance(temp):
    factor = 1.0 if temp == 0 else 1 / np.tanh(energies / (2 * kB * temp))
    return bond_covariance(hbar2_over_M / energies * factor)


def along(matrix, direction):
    return direction @ matrix @ direction


classical_cov = bond_covariance(2 * kB * T * hbar2_over_M / eigenvalues)
crystal_classical = along(classical_cov, bond_unit)
assert abs(crystal_classical / (kB * T / (2 * K)) - 1) < 1e-8
cov300 = crystal_covariance(T)
crystal_300 = along(cov300, bond_unit)
crystal_0 = along(crystal_covariance(0), bond_unit)
assert abs(crystal_300 / sigma2 - 1) < 1e-3

# Pair force constant when every other atom is held fixed
others = [u for u in units if not np.allclose(u, bond_unit)]
frozen = K + 2 * sum(K * (u @ bond_unit)**2 / 4 for u in others)
second_moment = along(bond_covariance(eigenvalues), bond_unit)
assert abs(second_moment / (hbar2_over_mu * frozen) - 1) < 1e-8
theta_frozen = np.sqrt(hbar2_over_mu * frozen) / kB
frozen_variance = einstein_variance(theta_frozen, T)
assert frozen_variance < crystal_300
assert einstein_variance(theta_frozen, 0) < crystal_0 < zero_point

# Motion across the bond: Gaussian average of the true distance
side = np.array([1.0, -1.0, 0.0]) / np.sqrt(2)
up = np.array([0.0, 0.0, 1.0])
frame = np.array([bond_unit, side, up])
cov_frame = frame @ cov300 @ frame.T
assert np.allclose(cov_frame, np.diag(np.diag(cov_frame)), atol=1e-10)
widths = np.sqrt(np.diag(cov_frame))
nodes, gauss_w = np.polynomial.hermite_e.hermegauss(14)
gauss_w = gauss_w / gauss_w.sum()
gx, gy, gz = np.meshgrid(*(w * nodes for w in widths), indexing='ij')
w3 = np.einsum('i,j,k->ijk', gauss_w, gauss_w, gauss_w)
distance = np.sqrt((bond_length + gx)**2 + gy**2 + gz**2)
mean_distance = np.sum(w3 * distance)
distance_variance = np.sum(w3 * (distance - mean_distance)**2)
across_change = distance_variance / crystal_300 - 1
assert abs(across_change) < 0.02

# Anharmonicity: Morse oscillator with the same kappa
morse_a = 2 * kappa * expansion * bond_length / (3 * kB)
morse_D = kappa / (2 * morse_a**2)
morse = morse_D * (1 - np.exp(-morse_a * x))**2
m_levels, m_states = solve(morse)
m_density = thermal_density(m_levels, m_states, T)
m_mean, m_variance = mean_and_variance(m_density)
third = m_density @ (x - m_mean)**3
hot, _ = mean_and_variance(thermal_density(m_levels, m_states, T + 10))
cold, _ = mean_and_variance(thermal_density(m_levels, m_states, T - 10))
morse_expansion = (hot - cold) / (20 * bond_length)
# the input coefficient fixes only the leading classical term
assert abs(morse_expansion / expansion - 1) < 0.10
boltzmann = np.exp(-morse / (kB * T))
_, m_classical = mean_and_variance(boltzmann / boltzmann.sum())
anharmonic_change = m_variance / sigma2 - 1
assert anharmonic_change > 0
assert abs(anharmonic_change - (m_classical / classical - 1)) < 0.01
signal = m_density @ np.exp(2j * k_photo * (x - m_mean))
m_phase = np.angle(signal)
# higher odd cumulants contribute roughly a tenth of this phase
assert abs(m_phase / (-4 / 3 * k_photo**3 * third) - 1) < 0.25

assert abs(sigma2 - 0.009) < 0.0005

print(f"Atomic mass M = {mass_u:.3f} u")
print(f"Reduced mass mu = {mass_u / 2:.3f} u = {mu:.4e} kg")
print(f"Einstein temperature = {theta:.0f} K")
print(f"Sample temperature = {T:.0f} K")
print(f"Oscillator energy kB*theta = {1e3 * kB * theta:.3f} meV")
print(f"Thermal energy kB*T = {1e3 * kB * T:.3f} meV")
print(f"hbar^2/mu = {hbar2_over_mu:.5e} eV A^2")
print(f"Force constant kappa = {kappa:.4f} eV/A^2")
print(f"theta/(2T) = {theta / (2 * T):.5f}")
print(f"coth(theta/(2T)) = {1 / np.tanh(theta / (2 * T)):.5f}")
print(f"Zero-point variance = {zero_point:.6f} A^2")
print(f"Classical variance = {classical:.6f} A^2")
print(f"Classical plus first quantum term = {series:.6f} A^2")
print(f"RESULT sigma2 = {sigma2:.6f} A^2 = {sigma2 * 100:.4f} pm^2 x 100")
print(f"sigma2 by diagonalization = {sigma2_numeric:.6f} A^2")
print(f"Root-mean-square spread sigma = {np.sqrt(sigma2):.5f} A")
print(f"sigma2 with M wrongly used for mu = {wrong_mass:.6f} A^2")
print(f"sigma2 for theta - 5 K = {einstein_variance(theta-5, T):.6f} A^2")
print(f"sigma2 for theta + 5 K = {einstein_variance(theta+5, T):.6f} A^2")
print(f"Photoelectron wavenumber k = {k_photo:.1f} 1/A")
print(f"Damping exp(-2 k^2 sigma2) = {damping:.5f}")
print(f"Damping by direct average = {damping_numeric:.5f}")
print(f"Crystal spring K = {K:.4f} eV/A^2")
print(f"Crystal variance, 300 K = {crystal_300:.6f} A^2")
print(f"Crystal variance, 0 K = {crystal_0:.6f} A^2")
print(f"Einstein excess at 0 K = {100*(zero_point/crystal_0-1):.2f} %")
print(f"Frozen-neighbour constant / K = {frozen / K:.4f}")
print(f"Frozen-neighbour theta = {theta_frozen:.2f} K")
print(f"Frozen-neighbour variance, 300 K = {frozen_variance:.6f} A^2")
print(f"Rough bond length = {bond_length:.2f} A")
print(f"Rough linear expansion = {expansion:.1e} 1/K")
print(f"Across-bond change of variance = {100 * across_change:.3f} %")
print(f"Across-bond mean shift = {mean_distance - bond_length:.5f} A")
print(f"Morse inverse length = {morse_a:.4f} 1/A")
print(f"Morse depth = {morse_D:.4f} eV")
print(f"Morse linear expansion at 300 K = {morse_expansion:.3e} 1/K")
print(f"Morse variance = {m_variance:.6f} A^2")
print(f"Anharmonic change of variance = {100*anharmonic_change:.2f} %")
print(f"Morse mean shift = {m_mean:.5f} A")
print(f"Morse third cumulant = {third:.3e} A^3")
print(f"Morse amplitude factor at k = {abs(signal):.5f}")
print(f"Morse phase beyond mean shift = {m_phase:.4f} rad")
print("PASS")
```

Running it gives:

```
Atomic mass M = 63.546 u
Reduced mass mu = 31.773 u = 5.2760e-26 kg
Einstein temperature = 232 K
Sample temperature = 300 K
Oscillator energy kB*theta = 19.992 meV
Thermal energy kB*T = 25.852 meV
hbar^2/mu = 1.31563e-04 eV A^2
Force constant kappa = 3.0380 eV/A^2
theta/(2T) = 0.38667
coth(theta/(2T)) = 2.71383
Zero-point variance = 0.003290 A^2
Classical variance = 0.008510 A^2
Classical plus first quantum term = 0.008934 A^2
RESULT sigma2 = 0.008929 A^2 = 0.8929 pm^2 x 100
sigma2 by diagonalization = 0.008929 A^2
Root-mean-square spread sigma = 0.09450 A
sigma2 with M wrongly used for mu = 0.004465 A^2
sigma2 for theta - 5 K = 0.009309 A^2
sigma2 for theta + 5 K = 0.008574 A^2
Photoelectron wavenumber k = 10.0 1/A
Damping exp(-2 k^2 sigma2) = 0.16765
Damping by direct average = 0.16765
Crystal spring K = 1.5190 eV/A^2
Crystal variance, 300 K = 0.008928 A^2
Crystal variance, 0 K = 0.003172 A^2
Einstein excess at 0 K = 3.72 %
Frozen-neighbour constant / K = 2.5000
Frozen-neighbour theta = 259.38 K
Frozen-neighbour variance, 300 K = 0.007227 A^2
Rough bond length = 2.55 A
Rough linear expansion = 1.7e-05 1/K
Across-bond change of variance = -0.126 %
Across-bond mean shift = 0.00448 A
Morse inverse length = 1.0189 1/A
Morse depth = 1.4633 eV
Morse linear expansion at 300 K = 1.721e-05 1/K
Morse variance = 0.009378 A^2
Anharmonic change of variance = 5.03 %
Morse mean shift = 0.01404 A
Morse third cumulant = 2.530e-04 A^3
Morse amplitude factor at k = 0.16791
Morse phase beyond mean shift = -0.3015 rad
PASS
```
